# Separating volume and interface trap densities with two film thicknesses

## The question

Two films of the same amorphous oxide semiconductor are made by the same process. Their thicknesses are $t_1=20$ nm and $t_2=50$ nm. At one and the same Fermi energy in the gap, their trap densities per unit area and energy are

$$D_1=3\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}},\qquad D_2=6\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}} .$$

The traps in the interior have a uniform density $N$ per volume and energy, equal in both films. The traps on the two faces of a film, added together, have a density $D_I$ per area and energy, also equal in both films. Near the Fermi energy, $N$ and $D_I$ do not depend on energy. The temperature is 300 K, so that $kT=0.02585$ eV.

## Part (a): the separation

**Question.** Assume that every trap is counted with equal weight. Find $N$ and $D_I$, and the share of the interior traps in each reading. Which pairs of readings can this model describe at all?

**Model answer.** A piece of film of area $A$ and thickness $t$ has volume $At$. Per unit energy it holds $NAt$ interior traps and $D_IA$ face traps. Dividing the sum by $A$ gives

$$D(t)=D_I+Nt .$$

This is a straight line in $t$, with slope $N$ and intercept $D_I$. For the two films,

$$D_1=D_I+Nt_1,\qquad D_2=D_I+Nt_2 .$$

Subtracting the first equation from the second removes the common term $D_I$:

$$D_2-D_1=N(t_2-t_1)\quad\Rightarrow\quad N=\frac{D_2-D_1}{t_2-t_1}.$$

Putting this back into the first equation,

$$D_I=D_1-t_1\frac{D_2-D_1}{t_2-t_1}=\frac{D_1t_2-D_1t_1-t_1D_2+t_1D_1}{t_2-t_1}=\frac{t_2D_1-t_1D_2}{t_2-t_1}.$$

The thickness must be in centimetres to match the densities: $t_2-t_1=30\ \mathrm{nm}=3\times10^{-6}$ cm. Therefore

$$N=\frac{3\times10^{11}}{3\times10^{-6}}=1.0\times10^{17}\ \mathrm{cm^{-3}\,eV^{-1}},$$

$$D_I=3\times10^{11}-(1.0\times10^{17})(2\times10^{-6})=1.0\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}} .$$

The interior contributes $2\times10^{11}$ of the $3\times10^{11}$ in the thin film, or 67 %, and $5\times10^{11}$ of the $6\times10^{11}$ in the thick film, or 83 %. Dividing a single reading by its thickness would therefore overestimate $N$ in both films.

Neither density can be negative. $N\ge0$ requires $D_2\ge D_1$, and $D_I\ge0$ requires $t_2D_1\ge t_1D_2$. Together,

$$1\le\frac{D_2}{D_1}\le\frac{t_2}{t_1}.$$

The lower end means interface traps alone, the upper end interior traps alone. Here the ratio is 2 and the upper end is 2.5, so the data are admissible. This does not confirm the model, because a straight line can be drawn through any two points. The intercept also contains both faces together and does not say how the traps are shared between them.

## Part (b): what is counted

**Question.** The trap levels are lowered by an energy $u$ relative to the Fermi level. Show how many additional electrons the interior traps take up per volume, and how this depends on temperature.

**Model answer.** Measure energy $E$ from the Fermi level. A level at $E$ is filled with probability $f(E)=1/(1+e^{E/kT})$. After the shift it lies at $E-u$. The additional filling per volume is

$$\Delta n_t=N\int_{-W}^{W}\left[f(E-u)-f(E)\right]dE ,$$

where the density is flat over a window of half-width $W$, much wider than both $kT$ and $|u|$. An antiderivative of $f$ is

$$F(E)=-kT\ln\left(1+e^{-E/kT}\right),$$

since $F'(E)=e^{-E/kT}/(1+e^{-E/kT})=f(E)$. Far above the Fermi level $F\to0$; far below it $F(E)\to E$, because the exponential then dominates the logarithm. Hence

$$\int_{-W}^{W}f(E-u)\,dE=F(W-u)-F(-W-u)\to W+u,\qquad \int_{-W}^{W}f(E)\,dE\to W ,$$

and the difference gives

$$\Delta n_t=Nu .$$

The temperature has dropped out. Heating blurs the edge between filled and empty levels, but with a flat density the blur is the same before and after the shift. A density that varies linearly with energy does not bring the temperature back either, because the excess on one side of the Fermi level offsets the deficit on the other; $N$ then stands for the density at $E=u/2$, the middle of the range that is filled. If the density is appreciably curved within a few $kT$, however, the cancellation fails and the reading depends on temperature.

The same argument gives $D_Iu$ for the faces. Equal weight in part (a) thus means that $u$ is the same at every depth.

## Part (c): random errors

**Question.** Each reading has an independent standard error of 5 % of its own value. Find the standard errors of $N$ and $D_I$. What happens if both readings are instead wrong by the same factor?

**Model answer.** Both results are linear in $D_1$ and $D_2$. For independent errors $s_1$ and $s_2$, the squares of the contributions add:

$$s_N=\frac{\sqrt{s_1^2+s_2^2}}{t_2-t_1},\qquad s_I=\frac{\sqrt{(t_2s_1)^2+(t_1s_2)^2}}{t_2-t_1}.$$

With $s_1=1.5\times10^{10}$ and $s_2=3.0\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$,

$$s_N=\frac{3.35\times10^{10}}{3\times10^{-6}}=1.1\times10^{16}\ \mathrm{cm^{-3}\,eV^{-1}},$$

$$s_I=\frac{\sqrt{(50\times1.5)^2+(20\times3.0)^2}}{30}\times10^{10}=3.2\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}} .$$

These are 11 % of $N$ and 32 % of $D_I$. The intercept suffers more because it is a small remainder: in the thin film, two thirds of the reading is subtracted to obtain it.

A common factor $1+g$ in both readings multiplies both numerators, and so both $N$ and $D_I$, by $1+g$. In this straight-line separation, a shared 5 % calibration error therefore stays a 5 % error.

## Part (d): systematic errors in the films

**Question.** Find the effect on the separation (i) if both films are 1 nm thicker than stated, and (ii) if the thick film has an interface density larger by $x=1\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ than the thin one.

**Model answer.** (i) Let the true thickness be $t+d$, while $t$ is the stated value. Then

$$D=D_I+N(t+d)=(D_I+Nd)+Nt .$$

The slope is unchanged, and the apparent interface density is too large by

$$Nd=(1.0\times10^{17})(1\times10^{-7})=1.0\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}},$$

which is 10 % of the interface density extracted in part (a). The difference of two thicknesses is immune to a common offset; the extrapolation to zero thickness is not.

(ii) Take the thin film's $D_I$ as the reference. The second reading becomes $D_2+x$, and the formulas of part (a) give the changes

$$\Delta N=\frac{x}{t_2-t_1}=3.3\times10^{15}\ \mathrm{cm^{-3}\,eV^{-1}},\qquad \Delta D_I=-\frac{t_1x}{t_2-t_1}=-6.7\times10^{9}\ \mathrm{cm^{-2}\,eV^{-1}} .$$

The extra interface traps are mistaken for interior traps, since they appear together with the added thickness. The extracted interface density falls although the thick film has more interface traps than before.

## Part (e): readings taken with a gate

**Question.** Suppose the readings come from a gate on one side of the film. The gate changes the potential at the near face by $\psi_0$, and $D$ is the number of electrons trapped per area, divided by $\psi_0$. Put all interface traps on the near face and let no electric field leave the far face. Neglect free electrons. Derive $D(t)$. Using the separation of part (a) and a relative permittivity of 10, decide whether equal weight is justified.

**Model answer.** Let $z$ be the depth from the near face and $\psi(z)$ the change of potential in volts. A rise of $\psi$ lowers electron levels by $\psi$ electronvolts, so part (b) gives $N\psi$ additional electrons per volume. Each brings the charge $-e$, whatever the charge of the empty trap. With permittivity $\varepsilon$, Poisson's equation for the change reads

$$\varepsilon\psi''=-(-eN\psi)=eN\psi .$$

Define $K=\varepsilon/e$ and $\lambda=\sqrt{K/N}$. Then

$$\psi''=\frac{\psi}{\lambda^2}.$$

The conditions are $\psi(0)=\psi_0$ and, since no field leaves the far face, $\psi'(t)=0$. They are met by

$$\psi(z)=\psi_0\,\frac{\cosh[(t-z)/\lambda]}{\cosh(t/\lambda)} .$$

The interior traps take up, per area,

$$N\int_0^t\psi\,dz=\frac{N\psi_0}{\cosh(t/\lambda)}\,\lambda\sinh(t/\lambda)=N\lambda\psi_0\tanh(t/\lambda).$$

The near-face traps add $D_I\psi_0$. Division by $\psi_0$ gives

$$D(t)=D_I+N\lambda\tanh(t/\lambda).$$

For a film thin compared with $\lambda$, the expansion $\tanh y\approx y-y^3/3$ yields

$$D\approx D_I+Nt\left(1-\frac{t^2}{3\lambda^2}\right),$$

and the straight line returns. For $t\gg\lambda$ the reading saturates at $D_I+N\lambda$: the gate no longer reaches the added material, and a change of thickness carries no information.

For the present film $K=5.53\times10^{6}\ \mathrm{V^{-1}\,cm^{-1}}$, so

$$\lambda=\sqrt{\frac{5.53\times10^{6}}{1.0\times10^{17}}}\ \mathrm{cm}=7.4\times10^{-6}\ \mathrm{cm}=74\ \mathrm{nm}.$$

The mean weight of an interior trap, $\tanh(t/\lambda)/(t/\lambda)$, is 0.98 at 20 nm and 0.87 at 50 nm. With the densities of part (a), a gate would read $2.95\times10^{11}$ and $5.36\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$. The second value is 11 % below the stated $6\times10^{11}$. Equal weight is a fair approximation for the thin film but not for the thick one, and the separation must be repeated if the data came from a gate.

## Part (f): separation with screening

**Question.** Repeat the separation with the law of part (e). Then do so with all interface traps on the far face. What would a third film, 100 nm thick, reveal?

**Model answer.** *Traps on the near face.* Subtracting the two readings again removes $D_I$:

$$N\lambda\left[\tanh\frac{t_2}{\lambda}-\tanh\frac{t_1}{\lambda}\right]=D_2-D_1,\qquad \lambda=\sqrt{K/N}.$$

This has to be solved numerically for $N$. To see that there is one physical root, write the left side as $\int_{t_1}^{t_2}N\,\mathrm{sech}^2y\,dz$ with $y=z\sqrt{N/K}$. Because $dy/dN=y/(2N)$,

$$\frac{d}{dN}\left(N\,\mathrm{sech}^2y\right)=\mathrm{sech}^2y\,(1-y\tanh y),$$

which is positive for $y\le1$. The left side therefore rises with $N$ as long as $\lambda\ge t_2$. A shorter $\lambda$ is excluded: at $\lambda=50$ nm the interior traps of the thin film alone would give $4.2\times10^{11}$, more than $D_1$, and this contribution grows further with $N$.

The root is $N=1.33\times10^{17}\ \mathrm{cm^{-3}\,eV^{-1}}$, with $\lambda=64.4$ nm and $N\lambda=8.58\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$. As a check,

$$8.58\times10^{11}\,(0.651-0.301)=3.0\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}} .$$

The thin film then gives

$$D_I=3.00\times10^{11}-0.301\times8.58\times10^{11}=4.2\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}} .$$

*Traps on the far face.* They carry the sheet charge $-eD_I\psi(t)$. With no field beyond them, Gauss's law gives $\varepsilon\psi'(t)=-eD_I\psi(t)$, or $\psi'(t)=-D_I\psi(t)/K$. Try

$$\psi(z)=B\cosh\left(\frac{t-z}{\lambda}+b\right),\qquad \psi'(z)=-\frac{B}{\lambda}\sinh\left(\frac{t-z}{\lambda}+b\right).$$

At $z=t$ the condition becomes $\tanh b=\lambda D_I/K=D_I/(N\lambda)$, where $K=N\lambda^2$ was used. This needs $D_I<N\lambda$, which holds here. To count all the electrons, integrate $K\psi''=N\psi$ across the film:

$$N\int_0^t\psi\,dz=K\psi'(t)-K\psi'(0)=-D_I\psi(t)-K\psi'(0).$$

Interior and face traps together thus hold $-K\psi'(0)$ electrons per area. Dividing by $\psi(0)$,

$$D(t)=\frac{K}{\lambda}\tanh\left(\frac t\lambda+b\right)=N\lambda\tanh\left(\frac t\lambda+b\right).$$

Taking the inverse function for both films and subtracting removes $b$:

$$\mathrm{artanh}\frac{D_2}{N\lambda}-\mathrm{artanh}\frac{D_1}{N\lambda}=\frac{t_2-t_1}{\lambda}.$$

The solution is $N=1.40\times10^{17}\ \mathrm{cm^{-3}\,eV^{-1}}$ with $\lambda=62.8$ nm. Both sides are then 0.478. The thin film gives $b=0.355-0.318=0.037$, and hence $D_I=N\lambda\tanh b=3.2\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$.

Relative to the straight-line values, $N$ rises by 33 % or 40 %, while $D_I$ falls by 58 % or 68 %. The interior density keeps its order of magnitude; the interface density loses more than half its value. These figures depend on the permittivity, which is only roughly known. With 9 instead of 10, $N$ becomes $1.39$ or $1.45\times10^{17}\ \mathrm{cm^{-3}\,eV^{-1}}$ and $D_I$ becomes $3.2$ or $2.4\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ (near or far face). With 11.5, $N$ becomes $1.27$ or $1.35\times10^{17}$ and $D_I$ becomes $5.2$ or $4.2\times10^{10}$, so that the near-face value loses slightly less than half. Repeating the screened separation with slightly shifted readings shows how the 5 % errors of part (c) carry over: the standard error of $D_I$ is about $4.7\times10^{10}$ for traps on the near face and $3.7\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ for traps on the far face. Both exceed the value itself, so with screening these two readings no longer show that interface traps are present at all. The standard error of $N$ is about 15 % (near face) and 10 % (far face), smaller than the shift caused by screening. Screening bends the curve $D(t)$ downwards, so a straight line through two of its points is too flat and meets the axis too high.

*The third film.* The predictions for 100 nm, in $\mathrm{cm^{-2}\,eV^{-1}}$, are:

- straight line: $1.10\times10^{12}$;
- screening, traps on the near face: $8.3\times10^{11}$;
- screening, traps on the far face: $8.1\times10^{11}$.

The straight-line prediction has an error of its own. With $t_3=100$ nm it is

$$D_3=D_2+\frac{t_3-t_2}{t_2-t_1}(D_2-D_1)=\frac83D_2-\frac53D_1 ,$$

so the errors of part (c) give it a standard error of $8.4\times10^{10}$. A 5 % error of the new reading, $5.5\times10^{10}$, raises the total to $1.0\times10^{11}$. The screened predictions lie $2.7\times10^{11}$ and $2.9\times10^{11}$ lower, or about 2.8 standard errors. The third film can therefore give evidence against the straight line, though not with certainty: if screening holds, the scatter of the three readings leaves about four chances in five of a gap above two standard errors and about two in five of a gap above three. It can hardly locate the interface traps. The two screened predictions differ by less than 2 %, and by about 3.6 % if $D_1$ is raised and $D_2$ lowered by one standard error each; both differences are below the 5 % error of the new reading. Nor does a low reading by itself prove screening: a smaller trap density in the thicker film would also lower it.

## Part (g): free electrons and real films

**Question.** How close may the Fermi level come to the conduction band before free electrons add 10 % to the interior density $N$ of part (a)? Take an electron mass of 0.34 free masses. Then assess the result for a real oxide film.

**Model answer.** Well below the band edge, the free-electron density is

$$n=N_c\,e^{-\Delta/kT},\qquad N_c=2\left(\frac{m\,kT}{2\pi\hbar^2}\right)^{3/2},$$

where $\Delta$ is the depth of the Fermi level below the edge. Lowering the band by $u$ reduces $\Delta$ by $u$. For a shift much smaller than $kT$, the electrons gained per volume and energy are therefore $-dn/d\Delta=n/kT$; a larger shift gains more, because $n$ grows exponentially with $u$. A gate measurement counts them along with the traps. The condition $n/kT=0.1N$ gives

$$n=0.1\,(1.0\times10^{17})(0.02585)=2.6\times10^{14}\ \mathrm{cm^{-3}} .$$

With $N_c=5.0\times10^{18}\ \mathrm{cm^{-3}}$,

$$\Delta=kT\ln\frac{N_c}{n}=0.02585\times9.86\ \mathrm{eV}=0.255\ \mathrm{eV}.$$

For a deeper Fermi level and such small shifts, the free-electron term is below 10 % of $N$. It falls by a factor $e$ for each further $kT$.

The permittivity and mass used here are rough typical values for amorphous In-Ga-Zn oxide, and films of tens of nanometres are usual in its transistors. A density near $10^{17}\ \mathrm{cm^{-3}\,eV^{-1}}$ is reasonable for states deep in the gap. A gate reading, however, counts only traps that can fill and empty during the measurement. The time a trap needs to release an electron to the conduction band grows by a factor $e$ for each $kT$ of depth, so the deepest traps may not respond. The reading is then too low, and the formulas no longer give the true densities. Towards the conduction band the density rises steeply, and two assumptions then weaken together. The density is no longer flat over a few $kT$, and screening becomes stronger: at $10^{18}\ \mathrm{cm^{-3}\,eV^{-1}}$ the length $\lambda$ shrinks by a factor $\sqrt{10}$ to about 24 nm, less than half of the thicker film. For gate data on the present films, equal weight is the assumption that matters most among those sized here, since dropping it moves $N$ by 33 to 40 %. Films of different thickness may also differ in composition or in their response to annealing. With equal weight, the formulas of part (d)(ii) give the size of that error if $x$ is taken as the resulting change of the second reading, whether it comes from the interior or the faces. For gate data, the screened separation of part (f) has to be repeated with the changed reading. As long as the model can still describe both readings with densities that are not negative, these two readings alone cannot reveal it.

The main values are listed in the numerical output; the remaining ones follow from them by the formulas given.

## Numbers as computed

```
thicknesses: 20 and 50 nm
areal densities: 3.00e+11 and 6.00e+11 cm^-2 eV^-1
thickness difference: 3.00e-06 cm
volume density N: 1.000e+17 cm^-3 eV^-1
interface density D_I: 1.000e+11 cm^-2 eV^-1
volume part, thin film: 2.000e+11 cm^-2 eV^-1
volume part, thick film: 5.000e+11 cm^-2 eV^-1
volume share, thin film: 66.7 %
volume share, thick film: 83.3 %
assumed reading error: 5 %
reading errors s1, s2: 1.50e+10, 3.00e+10 cm^-2 eV^-1
error of N: 1.12e+16 cm^-3 eV^-1 = 11 %
error of D_I: 3.20e+10 cm^-2 eV^-1 = 32 %
thickness offset: 1 nm
apparent D_I minus true D_I: 1.00e+10 cm^-2 eV^-1
extra interface density, thick film: 1.0e+10 cm^-2 eV^-1
resulting change of N: 3.33e+15 cm^-3 eV^-1
resulting change of D_I: -6.67e+09 cm^-2 eV^-1
temperature: 300 K, kT: 0.02585 eV
relative permittivity (rough): 10
K = permittivity/e: 5.526e+06 V^-1 cm^-1
screening length for N: 74.3 nm
mean weight of volume traps, 20 nm: 0.977
gate reading from straight-line N, D_I, 20 nm: 2.953e+11 cm^-2 eV^-1
mean weight of volume traps, 50 nm: 0.872
gate reading from straight-line N, D_I, 50 nm: 5.361e+11 cm^-2 eV^-1
screened, gate-side traps, N: 1.332e+17 cm^-3 eV^-1
screened, gate-side traps, D_I: 4.184e+10 cm^-2 eV^-1
screened, gate-side, length: 64.4 nm
screened, back-face traps, N: 1.401e+17 cm^-3 eV^-1
screened, back-face traps, D_I: 3.238e+10 cm^-2 eV^-1
screened, back-face, length: 62.8 nm
third film: 100 nm
third film, straight line: 1.100e+12 cm^-2 eV^-1
third film, gate-side: 8.262e+11 cm^-2 eV^-1
third film, back-face: 8.146e+11 cm^-2 eV^-1
electron mass (rough): 0.34 free masses
effective band density: 4.97e+18 cm^-3
free-electron limit (10 % of N): 2.59e+14 cm^-3
Fermi level below band at that limit: 0.255 eV
```
